# Residual Weight Error of Drifting Phase-Change Arrays after Global Rescaling: verification in Python

```python
"""Residual weight error of a drifting phase-change array after global rescaling.

Result under test: relative rms error = sigma * L to leading order, where
  G(t) = G(t0) * (t/t0)**(-nu)   conductance of one cell,
  sigma                          standard deviation of the exponents nu, independent of G(t0),
  L = ln(t/t0)                   logarithm of normalized time.
One common factor multiplies all cells. Errors are relative to G(t0), as
the root of summed squared errors over summed squared weights.
Device parameters are rough typical values for a mushroom-type cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_genlaguerre


def drift(g_start, nu, time_ratio):
    return g_start * time_ratio ** (-nu)


def rel_error(w, w_start, p=1.0):
    return np.sqrt(np.sum(p * (w - w_start) ** 2) / np.sum(p * w_start ** 2))


def current_scale(g, g_start, p=1.0):
    return np.sum(p * g_start) / np.sum(p * g)


def current_error(g, g_start, p=1.0):
    return rel_error(current_scale(g, g_start, p) * g, g_start, p)


def best_error(g, g_start, p=1.0):
    s = current_scale(g, g_start, p)
    fit = minimize_scalar(lambda b: rel_error(b * s * g, g_start, p) ** 2,
                          bounds=(0.5, 2.0), method="bounded",
                          options={"xatol": 1e-10})
    return np.sqrt(fit.fun)


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


nu_mean, sigma, t0 = 0.05, 0.01, 20.0
rng = np.random.default_rng(12345)

# Gaussian exponents: quadrature and numerical minimum against closed forms
z, pz = np.polynomial.hermite_e.hermegauss(60)
pz = pz / pz.sum()
nu_z, one_z = nu_mean + sigma * z, np.ones_like(z)
for u in (0.1, 0.5):
    g = drift(one_z, nu_z, np.exp(u / sigma))
    assert close(current_error(g, one_z, pz), np.sqrt(np.expm1(u**2)), 1e-6)
    assert close(best_error(g, one_z, pz), np.sqrt(-np.expm1(-u**2)), 1e-6)

# Skewed (gamma) exponents: leading law and its first correction
shape = 4.0
q, pq = roots_genlaguerre(40, shape - 1)
pq = pq / pq.sum()
nu_q = nu_mean + sigma * (q - shape) / np.sqrt(shape)
one_q = np.ones_like(q)
skew = np.sum(pq * (nu_q - nu_mean) ** 3) / sigma**3
u = 1e-3
g = drift(one_q, nu_q, np.exp(u / sigma))
for err in (current_error(g, one_q, pq), best_error(g, one_q, pq)):
    assert close(err, u, 1e-3)
    assert abs((err / u - 1) / u + skew / 2) < 5e-3

# Exponents correlated with conductance: weighted-spread formulas
g5 = np.array([2.0, 5.0, 9.0, 14.0, 20.0])
nu5 = np.array([0.07, 0.055, 0.06, 0.045, 0.04])


def weighted_spread(g_start, nu):
    m1 = np.average(nu, weights=g_start)
    m2 = np.average(nu, weights=g_start**2)
    s2 = np.sqrt(np.average((nu - m2) ** 2, weights=g_start**2))
    return s2, np.hypot(s2, m2 - m1)


L_small = 0.05
g = drift(g5, nu5, np.exp(L_small))
spread_best, spread_current = weighted_spread(g5, nu5)
assert close(best_error(g, g5), L_small * spread_best, 2e-3)
assert close(current_error(g, g5), L_small * spread_current, 2e-3)

# A factor last updated earlier than the time of use
L_use, lag = 0.2, 0.05
old = current_scale(drift(one_z, nu_z, np.exp(L_use - lag)), one_z, pz)
err = rel_error(old * drift(one_z, nu_z, np.exp(L_use)), one_z, pz)
assert close(err, np.hypot(sigma * L_use, nu_mean * lag), 0.01)

# Worked array
rows = 256
cells = rows * rows
g_min, g_max = 2.0, 20.0
g0 = rng.uniform(g_min, g_max, cells)
nu = rng.normal(nu_mean, sigma, cells)
g_rms = np.sqrt(np.mean(g0**2))
print(f"array cells: {cells}")
print(f"conductance range: {g_min:.0f} to {g_max:.0f} uS")
print(f"rms conductance: {g_rms:.2f} uS")
print(f"mean exponent: {nu_mean:.3f}; spread sigma: {sigma:.3f}")
print(f"reference time t0: {t0:.0f} s")
print(f"error growth per decade: {100*sigma*np.log(10):.2f} %")
print("time | L | raw % | sigma*L % | Gaussian % | array %")
for name, t in (("1 hour", const.hour), ("1 day", const.day),
                ("30 days", 30 * const.day), ("1 year", const.year)):
    L = np.log(t / t0)
    g = drift(g0, nu, t / t0)
    raw, sim = rel_error(g, g0), current_error(g, g0)
    gauss = np.sqrt(np.expm1((sigma * L) ** 2))
    # sampling error of the array estimate is about 0.4 percent
    assert close(sim, gauss, 0.02) and close(sim, sigma * L, 0.03)
    print(f"{name} | {L:.3f} | {100*raw:.2f} | {100*sigma*L:.2f} | "
          f"{100*gauss:.2f} | {100*sim:.2f}")

year_ratio = const.year / t0
L_year = np.log(year_ratio)
u_year = sigma * L_year
g_year = drift(g0, nu, year_ratio)
print(f"1 year, least-squares factor: {100*best_error(g_year, g0):.2f} %")

limit = 0.10
L_limit = brentq(lambda x: current_error(drift(g0, nu, np.exp(x)), g0)
                 - limit, 1.0, 14.0)
assert close(L_limit, limit / sigma, 0.02)
print(f"time to 10 % error, law: {t0*np.exp(limit/sigma)/const.day:.2f} days")
print(f"time to 10 % error, array: {t0*np.exp(L_limit)/const.day:.2f} days")
stale = nu_mean * np.log(const.year / (const.year - const.day))
print(f"1 year, common scale shift, factor one day old: {100*stale:.4f} %")

# Differential pairs with both cells conducting
w0 = rng.uniform(-20.0, 20.0, cells)
gp0, gm0 = 10 + w0 / 2, 10 - w0 / 2
gp = drift(gp0, rng.normal(nu_mean, sigma, cells), year_ratio)
gm = drift(gm0, rng.normal(nu_mean, sigma, cells), year_ratio)
scale = current_scale(gp + gm, gp0 + gm0)
pair_error = rel_error(scale * (gp - gm), w0)
gain = np.sqrt(np.mean(gp0**2 + gm0**2) / np.mean(w0**2))
assert close(pair_error, gain * np.sqrt(np.expm1(u_year**2)), 0.03)
print("pair example: G+ + G- = 20 uS, weight -20 to 20 uS")
print(f"pair amplification: {gain:.3f}")
print(f"pair error at 1 year: {100*pair_error:.2f} %")

# Dot products: signed data and all-positive data
trials = 10000
ga = rng.uniform(g_min, g_max, (trials, rows))
gb = drift(ga, rng.normal(nu_mean, sigma, ga.shape), year_ratio)
gb *= current_scale(gb, ga)
sign = rng.choice([-1.0, 1.0], ga.shape)
x = rng.uniform(-1, 1, ga.shape)
signed_error = rel_error((sign * gb * x).sum(1), (sign * ga * x).sum(1))
assert close(signed_error, u_year, 0.05)
x = rng.uniform(0, 1, ga.shape)
y0, y1 = (ga * x).sum(1), (gb * x).sum(1)
positive_error = np.sqrt(np.mean((y1 - y0) ** 2)) / np.mean(y0)
g_mean_exact = (g_min + g_max) / 2
g_square_exact = (g_max**3 - g_min**3) / (3 * (g_max - g_min))
positive_law = u_year * np.sqrt(g_square_exact / g_mean_exact**2
                                * (1 / 3) / (1 / 4) / rows)
assert close(positive_error, positive_law, 0.05)
print(f"rows per dot product: {rows}")
print(f"1 year, signed output error: {100*signed_error:.2f} %")
print(f"1 year, positive output error: {100*positive_error:.2f} %")
print(f"1 year, positive output law: {100*positive_law:.2f} %")

# Effects outside the ideal law, sized for the same array after one year
skew_error = current_error(drift(one_q, nu_q, year_ratio), one_q, pq)
print(f"1 year, exponent skewness {skew:.2f}: error {100*skew_error:.2f} %")

nu_range = 0.02
nu_system = nu_range * (g_mean_exact - g0) / (g_max - g_min)
system_only = L_year * weighted_spread(g0, nu_system)[1]
system_law = L_year * weighted_spread(g0, nu + nu_system)[1]
system_sim = current_error(drift(g0, nu + nu_system, year_ratio), g0)
# higher-order terms in the logarithm raise the error by about 2 percent here
assert close(system_sim, system_law, 0.08)
print(f"mean exponent fall from 2 to 20 uS: {nu_range:.3f}")
print(f"conductance-dependent drift alone: {100*system_only:.2f} %")
print(f"with random spread, law: {100*system_law:.2f} %")
print(f"with random spread, array: {100*system_sim:.2f} %")

prog_us = 0.8
prog_error = prog_us / g_rms
print(f"programming error {prog_us:.1f} uS rms: {100*prog_error:.2f} %")

noise_a, read_time = 1e-4, 250e-9
f_low, f_high = 1 / const.year, 1 / (2 * read_time)
noise = np.sqrt(noise_a * np.log(f_high / f_low))
f = np.geomspace(f_low, f_high, 4000)
assert close(np.sqrt(trapezoid(noise_a / f, f)), noise, 1e-3)
print(f"1/f noise strength: {noise_a:.1e}; read: {read_time*1e9:.0f} ns")
print(f"read noise over 1 year band: {100*noise:.2f} %")

kb = const.k / const.e
temp, warm = 300.0, 310.0
ea, ea_spread = 0.20, 0.02
inverse_step = (1 / temp - 1 / warm) / kb
common = np.expm1(ea * inverse_step)
thermal = ea_spread * inverse_step
ea_cells = rng.normal(ea, ea_spread, cells)
g_warm = g0 * np.exp(-ea_cells / (kb * warm)) / np.exp(-ea_cells / (kb * temp))
assert close(current_error(g_warm, g0), thermal, 0.03)
print(f"conduction activation: {ea:.2f} eV, spread {ea_spread:.2f} eV")
print(f"{temp:.0f} to {warm:.0f} K, common change: {100*common:.1f} %")
print(f"{temp:.0f} to {warm:.0f} K, after rescaling: {100*thermal:.2f} %")

off_us = 0.1
print(f"off partner {off_us:.1f} uS, relative size: {100*off_us/g_rms:.2f} %")
total = np.sqrt(system_sim**2 + prog_error**2 + noise**2 + thermal**2)
print(f"1 year, errors combined to leading order: {100*total:.2f} %")

ea_cryst, hot = 2.5, 358.15
life_hot = 10.0
life_use = life_hot * np.exp(ea_cryst / kb * (1 / temp - 1 / hot))
print(f"crystallization activation: {ea_cryst:.1f} eV")
print(f"retention at {hot:.2f} K: {life_hot:.0f} years (input)")
print(f"retention at {temp:.0f} K, extrapolated: {life_use:.1e} years")

volts, thick_nm, hop_nm, field_switch = 0.2, 30.0, 5.0, 0.5
field = volts / (thick_nm * 1e-7) / 1e6
arg = volts * hop_nm / thick_nm / (2 * kb * temp)
excess = np.sinh(arg) / arg - 1
assert field < field_switch
print(f"read: {volts:.1f} V over {thick_nm:.0f} nm; hop {hop_nm:.0f} nm")
print(f"read field: {field:.3f} MV/cm")
print(f"threshold field: {field_switch:.1f} MV/cm (input)")
print(f"sinh conduction above linear: {100*excess:.1f} %")
print("all assertions hold")
```

Output:

```
array cells: 65536
conductance range: 2 to 20 uS
rms conductance: 12.18 uS
mean exponent: 0.050; spread sigma: 0.010
reference time t0: 20 s
error growth per decade: 2.30 %
time | L | raw % | sigma*L % | Gaussian % | array %
1 hour | 5.193 | 23.14 | 5.19 | 5.20 | 5.19
1 day | 8.371 | 34.45 | 8.37 | 8.39 | 8.38
30 days | 11.772 | 44.64 | 11.77 | 11.81 | 11.80
1 year | 14.271 | 51.05 | 14.27 | 14.34 | 14.32
1 year, least-squares factor: 14.17 %
time to 10 % error, law: 5.10 days
time to 10 % error, array: 5.03 days
1 year, common scale shift, factor one day old: 0.0137 %
pair example: G+ + G- = 20 uS, weight -20 to 20 uS
pair amplification: 1.415
pair error at 1 year: 20.32 %
rows per dot product: 256
1 year, signed output error: 14.26 %
1 year, positive output error: 1.14 %
1 year, positive output law: 1.14 %
1 year, exponent skewness 1.00: error 13.39 %
mean exponent fall from 2 to 20 uS: 0.020
conductance-dependent drift alone: 6.60 %
with random spread, law: 15.73 %
with random spread, array: 16.10 %
programming error 0.8 uS rms: 6.57 %
1/f noise strength: 1.0e-04; read: 250 ns
read noise over 1 year band: 5.64 %
conduction activation: 0.20 eV, spread 0.02 eV
300 to 310 K, common change: 28.3 %
300 to 310 K, after rescaling: 2.50 %
off partner 0.1 uS, relative size: 0.82 %
1 year, errors combined to leading order: 18.45 %
crystallization activation: 2.5 eV
retention at 358.15 K: 10 years (input)
retention at 300 K, extrapolated: 6.6e+07 years
read: 0.2 V over 30 nm; hop 5 nm
read field: 0.067 MV/cm
threshold field: 0.5 MV/cm (input)
sinh conduction above linear: 7.1 %
all assertions hold
```
